FLUX TO A ROTATING-DISC SUSCEPTOR AT ANY SCHMIDT NUMBER

Question

A horizontal susceptor turns with angular velocity ω in a carrier gas that holds a dilute precursor. Derive the precursor flux to the surface for any ratio of viscosity to diffusivity, show that it does not depend on the radius, find its two limiting forms, and evaluate it for trimethylindium in H2 at 500 revolutions per minute during growth of InP.

Premises and conventions

(P1) The disc fills the plane z = 0 and has infinite radius. The gas fills z > 0.

(P2) The gas is isothermal, with constant density ρ and constant kinematic viscosity ν. The flow is steady, laminar and axisymmetric. Gravity is absorbed in the pressure p.

(P3) The precursor is dilute. It has a constant diffusivity D, does not react in the gas, and does not change the flow. The normal gas velocity at the disc is therefore zero.

(P4) The surface consumes each arriving precursor molecule, so the concentration c is zero at z = 0. Far from the disc c tends to c0, uniformly in r.

(P5) The flow is the von Kármán solution with F > 0 for ζ > 0, in the notation of step 1. Its axial component H tends to a finite limit −κ, with κ > 0, and F and G decay exponentially.

The coordinates are r, φ, z. The flux J is counted positive towards the disc. The Schmidt number is Sc = ν/D.

Step 1. Reduction of the flow

Use the dimensionless height ζ = z √(ω/ν) and write

u_r = r ω F(ζ),  u_φ = r ω G(ζ),  u_z = √(νω) H(ζ),  p = constant + ρ ν ω P(ζ).

A prime on F, G, H or P denotes d/dζ. The continuity equation is

(1/r) ∂(r u_r)/∂r + ∂u_z/∂z = ω (2F + H′) = 0,

which gives

H′ = −2F.  (1)

In the radial momentum equation the pressure term vanishes, because p does not depend on r. The inertial terms are

u_r ∂u_r/∂r + u_z ∂u_r/∂z − u_φ²/r = r ω² (F² + H F′ − G²).

In the viscous term the radial derivatives of r ω F cancel against −u_r/r², which leaves ν r ω (ω/ν) F″ = r ω² F″. Hence

F″ = F² − G² + H F′.  (2)

The azimuthal equation has the inertial terms u_r ∂u_φ/∂r + u_z ∂u_φ/∂z + u_r u_φ/r = r ω² (2FG + H G′), and its viscous term is r ω² G″. Hence

G″ = 2FG + H G′.  (3)

The axial equation becomes P′ = H″ − H H′ and determines the pressure. No slip at the disc and no rotation far away give

F(0) = 0, G(0) = 1, H(0) = 0, F(∞) = G(∞) = 0.  (4)

Two facts follow for later use. First, (1) and F > 0 make H decrease strictly from 0 to −κ, so that 0 < −H < κ for ζ > 0. Secondly, let a = F′(0). Since F(0) = 0 and F > 0 for ζ > 0, a cannot be negative. If a were zero, (2) would give F″(0) = −1 and F would be negative near the disc. Therefore a > 0.

Step 2. The concentration equation

Steady convection and diffusion obey

u_r ∂c/∂r + (u_φ/r) ∂c/∂φ + u_z ∂c/∂z = D ∇²c.  (5)

The velocity u_z depends on z alone, and the boundary values of c do not depend on r or φ. Try c = c0 θ(ζ). The first two terms of (5) vanish, and the rest is

√(νω) H √(ω/ν) θ′ = D (ω/ν) θ″.

The left side is ω H θ′. Multiplication by ν/(D ω) gives

θ″ = Sc H θ′,  θ(0) = 0,  θ(∞) = 1.  (6)

Step 3. Integration

Equation (6) is a linear first-order equation for θ′. Define

Φ(ζ) = ∫ H(s) ds from s = 0 to ζ.

Then

θ′(ζ) = θ′(0) exp[Sc Φ(ζ)].  (7)

Differentiating (7) reproduces (6), because Φ′ = H. Integrate (7) from 0 to ∞ and use the two boundary values:

1 = θ′(0) I(Sc),  I(Sc) = ∫ exp[Sc Φ(ζ)] dζ from 0 to ∞.  (8)

The integral converges. Since H tends to −κ, there is a height beyond which H < −κ/2, and from there on the integrand decays at least as fast as exp(−Sc κ ζ/2).

At the disc the normal velocity is zero, so the flux is purely diffusive:

J = D (∂c/∂z at z = 0) = D c0 √(ω/ν) θ′(0).

With (8) this becomes

J = D c0 √(ω/ν) / I(Sc).  (9)

No radius appears in (9). The concentration profile is

θ(ζ) = [∫ exp(Sc Φ(s)) ds from 0 to ζ] / I(Sc).  (10)

Step 4. No other bounded concentration field satisfies the conditions

Let q be the difference of two bounded solutions of (5) with the same boundary values. Then q = 0 at the disc, and q tends to zero far above it, uniformly in r. Measure lengths in units of √(ν/ω), with R = r √(ω/ν), and define the operator

L = Sc (R F ∂/∂R + G ∂/∂φ + H ∂/∂ζ) − ∇².

Both q and −q satisfy L q = 0. For any ε > 0 choose a height Z with |q| < ε for ζ ≥ Z. In the slab 0 ≤ ζ ≤ Z take a comparison function

B = ln(1 + R²) + ψ(ζ),  ψ″ = Sc H ψ′ − 5,

and add a constant to ψ so that ψ ≥ 0 in the slab. The Laplacian of ln(1 + R²) is 4/(1 + R²)², which is at most 4, and the convective term of this logarithm is not negative because F ≥ 0. Hence L B ≥ 5 − 4 = 1.

For δ > 0 consider V = ε + δ B − q. It is positive at ζ = 0, not negative at ζ = Z, and positive for sufficiently large R because q is bounded. If V were negative somewhere, it would have a negative minimum inside the slab. There its gradient would vanish and its Laplacian would not be negative, so L V ≤ 0. But L V = δ L B ≥ δ > 0, a contradiction. Thus q ≤ ε + δ B. Let δ tend to zero at a fixed point, and then ε. This gives q ≤ 0. The same argument for −q gives q ≥ 0, so q = 0. The radially uniform flux (9) is therefore the flux of the unique bounded solution.

Step 5. Balance of the precursor

Incompressibility allows (5) to be written as the divergence of a flux. For c = c(z) this reads

2 ω F c + d(u_z c)/dz = D d²c/dz².

Integrate over all z. The convective flux is zero at the disc and −κ c0 √(νω) far away, while the diffusive gradient vanishes far away. This gives

J = κ c0 √(νω) − 2 ω ∫ F c dz.  (11)

The first term is the precursor supply drawn towards a unit area of the disc. The second is the part that the radial flow carries off. The captured fraction is

χ = J / [κ c0 √(νω)] = 1 / [κ Sc I(Sc)].  (12)

Since −H < κ, the integrand in (8) exceeds exp(−κ Sc ζ). Hence I(Sc) > 1/(κ Sc), and χ < 1.

Step 6. The two limits

(a) Small Schmidt number. Put t = Sc ζ. Then

Sc I = ∫ exp[Sc Φ(t/Sc)] dt from 0 to ∞.

The exponent is t times the mean of H over the interval from 0 to t/Sc. As Sc tends to zero, this mean tends to −κ. Because −H increases with height, the mean of −H also increases with the length of the interval. For Sc ≤ 1 the integrand is thus bounded by exp[Φ(t)], which is integrable. Dominated convergence gives

Sc I → ∫ exp(−κt) dt from 0 to ∞ = 1/κ,  χ → 1 as Sc → 0.  (13)

(b) Large Schmidt number. Near the disc F = aζ + O(ζ²), so (1) gives H = −aζ² + O(ζ³) and Φ = −aζ³/3 + O(ζ⁴). Put t = Sc^(1/3) ζ:

Sc^(1/3) I = ∫ exp[Sc Φ(t Sc^(−1/3))] dt from 0 to ∞.

At fixed t the exponent tends to −a t³/3. An integrable bound is needed to take the limit under the integral. The ratio −Φ/ζ³ is continuous and positive for 0 < ζ ≤ 1 and tends to a/3 > 0 at zero, so it has a positive lower bound there. For ζ ≥ 1 the mean −Φ/ζ is at least its value at ζ = 1. Let k > 0 be the smaller of these two lower bounds. For Sc ≥ 1 and ζ ≤ 1, −Sc Φ ≥ k t³. For Sc ≥ 1 and ζ ≥ 1, −Sc Φ ≥ k Sc^(2/3) t ≥ k t. The integrand is bounded by exp(−k t³) + exp(−k t), which is integrable. With the substitution v = a t³/3,

∫ exp(−a t³/3) dt from 0 to ∞ = Γ(4/3) (3/a)^(1/3).

Consequently, as Sc → ∞,

I(Sc) ≃ Γ(4/3) [3/(a Sc)]^(1/3),  (14)

J ≃ [(a/3)^(1/3)/Γ(4/3)] c0 D^(2/3) ν^(−1/6) ω^(1/2).  (15)

Step 7. Evaluation of the flow function

The half-line is mapped to a finite interval by

x = exp(−κζ),  w(x) = 1 + H/κ,  f(x) = F/κ²,  g(x) = G/κ².

From here a prime on w, f or g denotes d/dx. Since d/dζ = −κ x d/dx, equations (1) to (3) become

f = x w′/2,
x² f″ = f² − g² − x w f′,
x² g″ = 2 f g − x w g′.  (16)

The boundary conditions are w(0) = g(0) = 0, w(1) = 1 and w′(1) = 0. The condition G(0) = 1 then fixes κ = 1/√g(1). The wall slope is

a = −κ³ f′(1) = −κ³ w″(1)/2,

where w′(1) = 0 was used.

Approximate w and g by polynomials of degree 10 without constant terms:

w = Σ e_n x^n,  g = Σ b_n x^n,  n = 1 to 10.

Newton's method replaces the products in (16) by their linearisation about the previous functions w0, f0, g0. The equations for the new functions are

x² f″ − 2 f0 f + 2 g0 g + x w0 f′ + x f0′ w = g0² − f0² + x w0 f0′,

x² g″ − 2 f0 g − 2 g0 f + x w0 g′ + x g0′ w = x w0 g0′ − 2 f0 g0.

They are imposed at x = 1/9, 2/9, ..., 1. These 18 equations and the two conditions w(1) = 1 and w′(1) = 0 determine the 20 coefficients. The starting functions are

w = (12x − 9x² + 2x³)/5,  g = (15x − 2x³)/10.

Three Newton steps give

κ = 0.8845,  a = 0.5102.

Two integral identities check the computed flow. Equation (1) gives H G′ = (HG)′ + 2FG and H F′ = (HF)′ + 2F², with primes again meaning d/dζ. Inserting these in (3) and (2) and integrating over all heights gives

−G′(0) = 4 ∫ F G dζ,  a = ∫ (G² − 3F²) dζ.

The computed functions satisfy both identities within one part in ten thousand.

The inner integral in (8) can now be done term by term. With v(x) = Σ e_n x^n/n,

Φ(ζ) = −κζ + v(1) − v(exp(−κζ)).  (17)

Indeed, differentiation gives −κ + κ x dv/dx = −κ + κ w = H, and Φ(0) = 0. Changing the variable in (8) to x yields

I(Sc) = (1/κ) ∫ x^(Sc−1) exp{Sc [v(1) − v(x)]} dx from 0 to 1.  (18)

At Sc = 1 the value is I = 2.524.

Step 8. Numerical illustration: trimethylindium in H2

The model uses the following data.

Rotation rate: 500 revolutions per minute
Uniform gas temperature: 900 K
Total pressure: 10 kPa
Trimethylindium mole fraction far from the disc: 0.01 %
Assumed kinematic viscosity of the gas: 70 cm²/s
Assumed diffusivity of trimethylindium: 20 cm²/s

The last two entries are model parameters, so the flux below is a result of the model.

The angular velocity is ω = 2π × 500/60 s⁻¹ = 52.4 rad/s. The ideal-gas law, with mole fraction y, gives

c0 = y p/(R_g T) = 1.34 × 10⁻⁴ mol/m³,

where R_g is the molar gas constant. The Schmidt number and the length scale of the flow are

Sc = ν/D = 3.50,  √(ν/ω) = 11.6 mm.

Equation (8) gives I(Sc) = 1.368. The flux from (9) is therefore

J = 1.69 × 10⁻⁵ mol/(m² s).

One trimethylindium molecule carries one indium atom. Multiplication by the Avogadro constant gives an indium arrival rate of 1.02 × 10¹⁵ atoms per cm² per second, the same at every radius. If each arriving indium atom is incorporated and phosphorus is supplied in sufficient amount, this is also the number of InP formula units grown per cm² per second.

The equivalent stagnant layer, defined by J = D c0/d, has thickness

d = I(Sc) √(ν/ω) = 15.8 mm.

By (12), the disc captures 23.6 % of the trimethylindium drawn towards it. The radial flow carries off the remaining 76.4 %.

For comparison, the large-Schmidt form (14) gives I = 1.062 at the same Sc. This is smaller than the full integral, so (15) overestimates the model flux, by 28.8 %.

Answer: J = D c0 √(ω/ν)/I(Sc), which for the stated model is 1.69 × 10⁻⁵ mol/(m² s).